# How much supply voltage do four spare entries gain in a 256 kb SRAM?

I have a low-voltage SRAM macro of 256 kb with 4 spare entries. Each cell has its own minimum operating voltage, and the weakest cell sets the minimum voltage of the macro. If I spend the spares on the weakest cells, how far does the expected minimum voltage fall? How does the gain depend on the cell spread, the array size and the number of spares?

## Answer

In the large-array limit the $k$-th spare gains $1/k$ of what the first one gains, so the total is a harmonic sum. The six problems below derive this and apply it to your macro.

**Model.** The array has $N$ cells. Cell $i$ works when the supply $v$ is at least $V_i$, and the periphery sets no limit of its own. The $V_i$ are independent Gaussian variables with mean $\mu$ and standard deviation $s$, the cell spread. The weakest cell is the one with the largest $V_i$, and the cells are ranked without error before repair. In Problems 1 to 4 each spare replaces one cell and never fails.

**Notation.** The reduced supply is $z=(v-\mu)/s$. The standard normal density is $\varphi(z)$, its cumulative distribution is $\Phi(z)$, and a cell fails with probability $Q(z)=\Phi(-z)=1-\Phi(z)$. Angle brackets denote the average over arrays. The harmonic numbers are $H_r=1+\frac12+\dots+\frac1r$, with $H_0=0$.

### Problem 1. Yield with spares

*Find the minimum voltage $U_r$ of an array with $r$ spares, and the probability that this array works at a given supply.*

**Solution.** Order the cell voltages as $V_{(1)}\ge V_{(2)}\ge\dots\ge V_{(N)}$. Any choice of $r$ replacements leaves at least one of the first $r+1$ cells in place, and replacing the first $r$ leaves $V_{(r+1)}$ as the largest. The best repair therefore gives

$$U_r=V_{(r+1)}.$$

The repaired array works when at most $r$ cells fail. Independence makes the number of failing cells binomial, so the yield, which is the probability that $U_r\le v$, is

$$Y_r=\sum_{k=0}^{r}P_k,\qquad P_k=\binom Nk Q^k\,\Phi^{N-k}.\tag{1}$$

### Problem 2. The gain from one more spare

*Write the mean gain of the $k$-th spare, $D_k=\langle U_{k-1}-U_k\rangle$, as a single integral for $1\le k<N$.*

**Solution.** In a given array, the number of failing cells equals $k$ when the supply lies in the interval $V_{(k+1)}\le v<V_{(k)}$. The length of this interval is $U_{k-1}-U_k$. The gain is thus the integral over $v$ of a function that is 1 when $k$ cells fail and 0 otherwise.

That function is non-negative, so Tonelli's theorem allows us to average before integrating. Its average is $P_k$, and $dv=s\,dz$. Hence

$$D_k=s\int_{-\infty}^{\infty}P_k\,dz,\qquad G_r\equiv\langle U_0-U_r\rangle=\sum_{k=1}^{r}D_k.\tag{2}$$

The total gain $G_r$ is proportional to $s$ and independent of $\mu$ at every $N$.

### Problem 3. The Gumbel limit

*Define $b$ by $N\,\Phi(-b)=1$. Find the limiting distribution of $U_r$ for $N\to\infty$ at fixed $r$, and the mean of that distribution.*

**Solution.** The mean number of failing cells is $\lambda=NQ(z)$, so $\mu+sb$ is the supply at which one cell fails on average. Introduce the hazard function $h=\varphi/Q$. Since $dQ/dz=-\varphi$,

$$\frac{d\ln\lambda}{dz}=-h(z),\qquad \ln\lambda=\int_z^b h(t)\,dt.\tag{3}$$

The Mills-ratio inequalities for the Gaussian state that $t<h(t)<t+1/t$ for $t>0$.

Now hold $\lambda$ fixed and let $N$ grow. Both $Q(z)=\lambda/N$ and $Q(b)=1/N$ tend to zero, so $z$ and $b$ tend to infinity. Equation (3) and the lower Mills bound give

$$|z-b|\le\frac{|\ln\lambda|}{\min(z,b)}\to0.$$

The two Mills bounds then give $h(t)/b\to1$ throughout the interval between $z$ and $b$. Inserting this in (3),

$$x\equiv b\,(z-b)\to-\ln\lambda.$$

The mean failure count therefore falls by a factor $e$ for each increase of the supply by $s/b$. At fixed $\lambda$ the binomial distribution tends to the Poisson distribution, and (1) becomes

$$Y_r\to e^{-\lambda}\sum_{k=0}^{r}\frac{\lambda^k}{k!},\qquad \lambda=e^{-x}.\tag{4}$$

For $r=0$ this is the Gumbel distribution $\exp(-e^{-x})$.

On differentiating (4) the sum telescopes, leaving $-dY_r/d\lambda=\lambda^re^{-\lambda}/r!$. The mean of $x$ in the limiting distribution is then

$$\langle x\rangle_r=-\int_0^\infty\frac{\lambda^re^{-\lambda}}{r!}\ln\lambda\,d\lambda=-\psi(r+1)=\gamma-H_r,$$

where $\psi$ is the digamma function and $\gamma$ is Euler's constant. Converting back to volts, the Gumbel estimate of the mean minimum voltage is

$$\langle U_r\rangle\simeq\mu+sb+\frac sb\,(\gamma-H_r).\tag{5}$$

### Problem 4. The harmonic sum

*Equation (5) is the mean of the limiting distribution. Show that the mean gain of the finite array has the corresponding limit, $bG_r/s\to H_r$.*

**Solution.** Change the variable in (2) to $\lambda$. By (3), $dz=-d\lambda/(\lambda h)$, so

$$\frac{bD_k}{s}=\int_0^N\frac{1}{N^k}\binom Nk\,\lambda^{k-1}\left(1-\frac\lambda N\right)^{N-k}\frac bh\,d\lambda.$$

At fixed $\lambda$, Problem 3 gives $b/h\to1$, and the integrand tends to $\lambda^{k-1}e^{-\lambda}/k!$.

To take the limit under the integral we need an integrable bound independent of $N$. Split off one factor $1-\lambda/N=\Phi$. For $N\ge2k+2$ the remaining power is at most $e^{-\lambda/2}$, and $\binom Nk/N^k\le1/k!$. That leaves $b\Phi/h$, for which there are two cases:

- For $z\ge b/2$, the bound $h>z$ gives $b\Phi/h<2$.
- For $z<b/2$, equation (3) gives $\ln\lambda>\int_{b/2}^b t\,dt=3b^2/8>\ln b$, so $b<\lambda$. The function $\Phi/h=\Phi Q/\varphi$ is continuous, even and smaller than $1/|z|$, so it has a finite upper bound $C$. Hence $b\Phi/h<C\lambda$.

The integrand is thus below $\lambda^{k-1}e^{-\lambda/2}(2+C\lambda)/k!$, and dominated convergence gives

$$\frac{bD_k}{s}\to\int_0^\infty\frac{\lambda^{k-1}e^{-\lambda}}{k!}\,d\lambda=\frac{(k-1)!}{k!}=\frac1k.$$

Summing over the spares,

$$\boxed{\,G_r\simeq\frac sb\left(1+\frac12+\dots+\frac1r\right),\qquad N\,\Phi(-b)=1\,}\tag{6}$$

Here $\simeq$ means that the ratio of the two sides tends to 1 as $N\to\infty$ at fixed $r$, for independent Gaussian cells.

Two consequences follow. First, doubling the number of spares adds less than $(s/b)\ln2$ to (6), because $H_{2r}-H_r<\int_r^{2r}dt/t=\ln2$. Second, the definition of $b$ can be written as $\ln N=b^2/2+\ln[\sqrt{2\pi}\,h(b)]$. Therefore $b\simeq\sqrt{2\ln N}$, and the gain falls with array size as $1/\sqrt{\ln N}$.

### Problem 5. Spare entries that are whole words and can fail

*Let the array consist of $M=N/w$ words of $w$ cells. Each spare entry is a further word with the same cell statistics and can replace any word. The best $M$ of the $M+r$ words are used. Find the gain and its limit at fixed $w$.*

**Solution.** A word fails with probability $q=1-\Phi^w$. At a given supply, the $k$-th spare turns a failing array into a working one when two conditions hold: $k$ of the previous $M+k-1$ words fail, leaving $M-1$ working words, and the new word works. Using $(1-q)^M=\Phi^N$, the probability of this event is

$$\tilde P_k=\binom{M+k-1}{k}q^k\,\Phi^N.\tag{7}$$

The unrepaired yield is $\tilde P_0=\Phi^N$, so the yield with $r$ spares is $\sum_{k=0}^r\tilde P_k$. The interval argument of Problem 2 gives

$$\tilde G_r=s\sum_{k=1}^{r}\int_{-\infty}^{\infty}\tilde P_k\,dz.\tag{8}$$

At fixed $\lambda$ and $w$ we have $Mq\to\lambda$ and $\Phi^N\to e^{-\lambda}$, so $\tilde P_k$ has the same Poisson limit as $P_k$. Moreover, $q\le wQ$ and $\binom{M+k-1}{k}\le M^k$ imply $\tilde P_k\le\lambda^k\Phi^N$. The bound of Problem 4, multiplied by $k!$, therefore serves again. Equation (6) holds for spare words as well, with $N$ still counting cells.

### Problem 6. The 256 kb macro with 4 spare entries

*Take $N=2^{18}$ cells. As assumed parameters of a model macro, take $\mu$ = 450 mV, $s$ = 30 mV and $w$ = 32 cells per entry. Find (a) the mean gain in the Gumbel limit, (b) the mean gain at the actual array size, and (c) the reduction in the supply needed for a yield of 0.99.*

**Solution.** (a) Solving $\Phi(-b)=2^{-18}$ gives $b$ = 4.475, so the voltage scale is $s/b$ = 6.70 mV. With $H_4=25/12$, equation (6) gives

$G_4\simeq\dfrac{25}{12}\,\dfrac sb$ = 13.97 mV,

or 0.466 times the cell spread. By (5), the expected minimum voltage falls from 588.1 mV to 574.2 mV. The first spare supplies $12/25$ of this gain. Four further spares would add $(s/b)(H_8-H_4)$ = 4.25 mV.

(b) Numerical integration of (2) gives the last column:

| Spares $r$ | $H_r$ | Gumbel gain (6), mV | Finite-$N$ gain (2), mV |
|---|---|---|---|
| 1 | 1 | 6.70 | 6.28 |
| 2 | 3/2 | 10.06 | 9.55 |
| 3 | 11/6 | 12.29 | 11.78 |
| 4 | 25/12 | 13.97 | 13.48 |

For four spares the Gumbel value exceeds the finite-$N$ value by 3.6%. Treating the spares as whole words that can fail, through (8), lowers the finite-$N$ gain by 0.0017 mV.

(c) Let $\lambda_r$ be the mean failure count at which (4) equals the target yield. The roots are $\lambda_0$ = 0.0101 and $\lambda_4$ = 1.28. Since $x=-\ln\lambda$, the required supply falls in the Gumbel limit by

$\dfrac sb\ln\dfrac{\lambda_4}{\lambda_0}$ = 32.5 mV.

Solving for the same yield with the finite-$N$ terms (7) gives supplies of 611.2 mV without spares and 582.7 mV with four, a reduction of 28.6 mV. At this yield the reduction is larger than the mean gain, so (6) describes the shift of the mean and not a rigid shift of the whole distribution.

For the model macro, four spare entries lower the expected minimum voltage by **14.0 mV** in the Gumbel limit and by **13.5 mV** at the actual array size.